# Proof of the node and arrow rules for angular momentum diagrams: verification in Python

```python
"""Tests of the basic rules of angular-momentum (YLV) diagrams.
Nodes (3j) are built from Clebsch-Gordan coefficients obtained numerically by the
ladder construction, separately for every column order, and compared with the
spinor-bracket polynomial and with sympy. Tested: cyclic symmetry, node sign (-1)^J,
arrow reversal (-1)^(2j), three like arrows, arrow^T = exp(-i pi Jy), and the reduction
of the spin-orbit diagram to a 6j symbol against diagonalisation of zeta l.s.
All j, m are stored doubled (tj = 2j); array index i corresponds to m = j - i."""
import itertools
from functools import lru_cache
from math import factorial, sqrt
import numpy as np
import sympy as sp
from scipy.linalg import null_space, expm
from scipy.constants import physical_constants
from sympy.physics.wigner import wigner_3j, wigner_6j

TOL = 1e-11
def close(x, y): return np.max(np.abs(np.asarray(x) - np.asarray(y))) < TOL
def phase(twice_n):
    assert twice_n % 2 == 0
    return -1 if (twice_n // 2) % 2 else 1
def half(t): return sp.Rational(t, 2)
def mvals(tj): return list(range(tj, -tj - 1, -2))
def triad(a, b, c): return (a + b + c) % 2 == 0 and abs(a - b) <= c <= a + b

def ladder(tj):
    m = np.array(mvals(tj)) / 2; j = tj / 2
    jp = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return jp, jp.T, np.diag(m)

def arrow(tj):
    A = np.zeros((tj + 1, tj + 1))
    for i in range(tj + 1):
        A[i, tj - i] = (-1) ** i          # (-1)^(j-m), head carries -m
    return A

@lru_cache(None)
def node(a, b, c):
    """3j tensor from the definition: highest weight, Condon-Shortley sign, lowering."""
    Jp = np.kron(ladder(a)[0], np.eye(b + 1)) + np.kron(np.eye(a + 1), ladder(b)[0])
    pairs = list(itertools.product(mvals(a), mvals(b)))
    idx = [k for k, p in enumerate(pairs) if sum(p) == c]
    ns = null_space(Jp[:, idx]); assert ns.shape[1] == 1   # multiplicity one
    v = np.zeros(len(pairs)); v[idx] = ns[:, 0]
    v *= np.sign(v[pairs.index((a, c - a))])
    T = np.zeros((a + 1, b + 1, c + 1))
    for M in mvals(c):                    # m3 = -M
        T[:, :, (c + M) // 2] = phase(a - b + M) * v.reshape(a + 1, b + 1) / sqrt(c + 1)
        if M > -c:
            v = Jp.T @ v; v /= np.linalg.norm(v)
    return T

def bracket_tensor(a, b, c):
    """Components of [12]^k3 [23]^k1 [31]^k2 on u u u; keys are the powers of eta."""
    S = (a + b + c) // 2; poly = {(0, 0, 0): 1}
    for p, q, k in ((0, 1, S - c), (1, 2, S - a), (2, 0, S - b)):
        for _ in range(k):
            new = {}
            for key, co in poly.items():
                for slot, sg in ((q, 1), (p, -1)):
                    kk = list(key); kk[slot] += 1; kk = tuple(kk)
                    new[kk] = new.get(kk, 0) + sg * co
            poly = new
    T = np.zeros((a + 1, b + 1, c + 1))
    for key, co in poly.items():
        w = 1.0
        for t, e in zip((a, b, c), key): w *= sqrt(factorial(e) * factorial(t - e))
        T[key] = co * w
    return T

def dress(T, M1, M2, M3): return np.einsum('abc,ax,by,cz->xyz', T, M1, M2, M3, optimize=True)

# arrow algebra and arrow^T = rotation by pi about y
for tj in range(8):
    A = arrow(tj); jp, jm, jz = ladder(tj); I = np.eye(tj + 1)
    assert close(A.T, expm(-np.pi * (jp - jm) / 2))      # -i Jy = -(J+ - J-)/2
    assert close(A.T, (-1) ** tj * A) and close(A @ A.T, I) and close(A @ A, (-1) ** tj * I)

# node rules on all triads with 2j <= 6
count = 0
for a, b, c in itertools.product(range(7), repeat=3):
    if not triad(a, b, c): continue
    count += 1
    T = node(a, b, c); s = phase(a + b + c); B = bracket_tensor(a, b, c)
    assert close(T, B / np.linalg.norm(B))                       # N > 0
    assert close(node(b, c, a).transpose(2, 0, 1), T)            # cyclic
    assert close(node(b, a, c).transpose(1, 0, 2), s * T)        # node sign
    assert close(node(a, c, b).transpose(0, 2, 1), s * T)
    assert close(T[::-1, ::-1, ::-1], s * T)                     # m -> -m
    A1, A2, A3 = arrow(a), arrow(b), arrow(c)
    assert close(dress(T, A1, A2, A3), T) and close(dress(T, A1.T, A2.T, A3.T), T)
    assert close(dress(T, A1, A2, A3.T), (-1) ** c * T)          # unlike arrow
    assert close(dress(T, A1, A2, np.eye(c + 1)), dress(T, np.eye(a + 1), np.eye(b + 1), A3.T))
    if max(a, b, c) <= 3:
        for (i, x), (k, y), (n, z) in itertools.product(*[list(enumerate(mvals(t))) for t in (a, b, c)]):
            if x + y + z == 0:
                assert close(T[i, k, n], float(wigner_3j(*map(half, (a, b, c, x, y, z)))))

# symbolic: the bracket polynomial is a singlet and is fixed by xi->eta, eta->-xi
X = sp.symbols('x1:4'); Y = sp.symbols('y1:4')
br = lambda p, q: X[p] * Y[q] - Y[p] * X[q]
Phi = br(0, 1) ** 2 * br(1, 2) * br(2, 0) ** 2
assert sp.expand(sum(x * sp.diff(Phi, y) for x, y in zip(X, Y))) == 0
assert sp.expand(sum(y * sp.diff(Phi, x) for x, y in zip(X, Y))) == 0
sub = {**dict(zip(X, Y)), **{y: -x for x, y in zip(X, Y)}}
assert sp.expand(Phi.subs(sub, simultaneous=True) - Phi) == 0

def R(tj): return sqrt(tj / 2 * (tj / 2 + 1) * (tj + 1))
for tj in range(1, 7):                    # Wigner-Eckart form of the operator j_q
    jp, jm, jz = ladder(tj)
    we = R(tj) * np.einsum('au,uqd->qad', arrow(tj), node(tj, 2, tj))
    assert close(we, [-jp / sqrt(2), jz, jm / sqrt(2)])

def chain(l, s, j):
    """Explicit contraction of the spin-orbit diagram and of each transformed diagram."""
    P, Q, U, V = node(l, s, j), node(l, s, j), node(l, 2, l), node(s, 2, s)
    Vf = node(s, s, 2).transpose(0, 2, 1)     # node read (s', s, 1)
    Pf = node(s, l, j).transpose(1, 0, 2)     # node read (s', l', j)
    f = lambda P, As, V: np.einsum('abc,dec,au,bv,uqd,qr,vre->', P, Q, arrow(l), As, U,
                                   arrow(2), V, optimize=True)
    As = arrow(s)
    six = np.einsum('abc,AeF,DBf,dEC,Aa,Bb,Cc,Dd,Ee,Ff->', node(l, s, j), node(l, l, 2),
                    node(s, s, 2), node(s, l, j), arrow(l), arrow(s), arrow(j),
                    arrow(s), arrow(l), arrow(2), optimize=True)
    return f(P, As, V), f(P, As.T, V), f(P, As.T, Vf), f(Pf, As.T, Vf), six

def ls_eigs(l, s):
    lp, lm, lz = ladder(l); sp_, sm, sz = ladder(s)
    return np.linalg.eigvalsh(np.kron(lz, sz) + (np.kron(lp, sm) + np.kron(lm, sp_)) / 2)

for l, s in [(2, 1), (4, 1), (4, 2), (4, 3), (3, 2), (3, 3), (2, 5)]:
    levels = []
    for j in range(abs(l - s), l + s + 1, 2):
        D0, D1, D2, D3, six = chain(l, s, j)
        assert close(D0, (-1) ** s * D1) and close(D1, phase(2 * s + 2) * D2)
        assert close(D2, phase(l + s + j) * D3) and close(D3, six)
        w = float(wigner_6j(*map(half, (l, s, j, s, l, 2)))); assert close(six, w)
        assert close(D0, -phase(l + s + j) * w)
        levels += [phase(l + s + j) * R(l) * R(s) * six] * (j + 1)
    assert close(sorted(levels), ls_eigs(l, s))

# ---------------- worked example ----------------
eV = physical_constants['Hartree energy in eV'][0]
l, s, zeta = 4, 1, 0.0055
print(f"triads tested (2j<=6): {count}")
print(f"1 hartree = {eV:.6f} eV")
print(f"input: l=2, s=1/2, zeta = {zeta} hartree = {zeta*eV:.4f} eV")
print(f"R_l = {R(l):.6f}, R_s = {R(s):.6f}, R_l R_s = {R(l)*R(s):.6f} (dimensionless)")
print("arrow matrix j=1/2:", arrow(1).astype(int).tolist())
print("arrow matrix j=1:", arrow(2).astype(int).tolist())
E = {}
for j in (5, 3):
    S = (l + s + j) // 2; T = node(l, s, j); e = (1, 0, (j + 3) // 2)
    print(f"--- j = {j}/2: J = {S}, (k1,k2,k3) = {(S-l, S-s, S-j)}, (-1)^J = {phase(2*S)}")
    B = bracket_tensor(l, s, j)
    print(f"|Phi|^2 = {np.sum(B**2):.1f}, N = {1/np.linalg.norm(B):.6e}")
    print(f"component of Phi at m=(1,1/2,-3/2) = {B[e]:.6f}")
    print(f"node + at m=(1,1/2,-3/2) = {T[e]:.6f}")
    print(f"node - (columns 1,2 swapped) = {node(s, l, j)[e[1], e[0], e[2]]:.6f}")
    print(f"all m reversed = {T[::-1, ::-1, ::-1][e]:.6f}")
    print(f"three arrows out = {dress(T, arrow(l), arrow(s), arrow(j))[e]:.6f}")
    print(f"three arrows in = {dress(T, arrow(l).T, arrow(s).T, arrow(j).T)[e]:.6f}")
    print(f"l,s out and j in = {dress(T, arrow(l), arrow(s), arrow(j).T)[e]:.6f}")
    print(f"only l,s out = {dress(T, arrow(l), arrow(s), np.eye(j+1))[e] + 0.0:.6f}")
    D0, D1, D2, D3, six = chain(l, s, j)
    print(f"D (original diagram) = {D0:.6f}")
    print(f"after reversing s' arrow (factor {(-1)**s}) = {D1:.6f}")
    print(f"after flipping V (factor {phase(2*s+2)}) = {D2:.6f}")
    print(f"after flipping P (factor {phase(l+s+j)}) = {D3:.6f}")
    print(f"after three arrows into Q: 6j = {six:.6f} = {wigner_6j(*map(half, (l, s, j, s, l, 2)))}")
    E[j] = -zeta * R(l) * R(s) * D0
    print(f"E/zeta = {E[j]/zeta:.6f}, E = {E[j]:.6f} hartree = {E[j]*eV:.4f} eV")
ev = zeta * ls_eigs(l, s)
assert close(ev[:4], E[3]) and close(ev[4:], E[5]) and close(6 * E[5] + 4 * E[3], 0)
print(f"diagonalisation: {ev[0]:.6f} hartree (x4), {ev[-1]:.6f} hartree (x6)")
print(f"splitting = {E[5]-E[3]:.6f} hartree = {(E[5]-E[3])*eV:.4f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
triads tested (2j<=6): 106
1 hartree = 27.211386 eV
input: l=2, s=1/2, zeta = 0.0055 hartree = 0.1497 eV
R_l = 5.477226, R_s = 1.224745, R_l R_s = 6.708204 (dimensionless)
arrow matrix j=1/2: [[0, 1], [-1, 0]]
arrow matrix j=1: [[0, 0, 1], [0, -1, 0], [1, 0, 0]]
--- j = 5/2: J = 5, (k1,k2,k3) = (1, 4, 0), (-1)^J = -1
|Phi|^2 = 17280.0, N = 7.607258e-03
component of Phi at m=(1,1/2,-3/2) = -48.000000
node + at m=(1,1/2,-3/2) = -0.365148
node - (columns 1,2 swapped) = 0.365148
all m reversed = 0.365148
three arrows out = -0.365148
three arrows in = -0.365148
l,s out and j in = 0.365148
only l,s out = 0.000000
D (original diagram) = -0.149071
after reversing s' arrow (factor -1) = 0.149071
after flipping V (factor 1) = 0.149071
after flipping P (factor -1) = -0.149071
after three arrows into Q: 6j = -0.149071 = -sqrt(5)/15
E/zeta = 1.000000, E = 0.005500 hartree = 0.1497 eV
--- j = 3/2: J = 4, (k1,k2,k3) = (0, 3, 1), (-1)^J = 1
|Phi|^2 = 720.0, N = 3.726780e-02
component of Phi at m=(1,1/2,-3/2) = 6.000000
node + at m=(1,1/2,-3/2) = 0.223607
node - (columns 1,2 swapped) = 0.223607
all m reversed = 0.223607
three arrows out = 0.223607
three arrows in = 0.223607
l,s out and j in = -0.223607
only l,s out = 0.000000
D (original diagram) = 0.223607
after reversing s' arrow (factor -1) = -0.223607
after flipping V (factor 1) = -0.223607
after flipping P (factor 1) = -0.223607
after three arrows into Q: 6j = -0.223607 = -sqrt(5)/10
E/zeta = -1.500000, E = -0.008250 hartree = -0.2245 eV
diagonalisation: -0.008250 hartree (x4), 0.005500 hartree (x6)
splitting = 0.013750 hartree = 0.3742 eV
ALL CHECKS PASSED
```
